# Why an excellent scatterometry fit does not prove a unique profile: a program that tests the result

```python
"""
Result under test: a TE reflectance spectrum of a fine line grating fixes
height h and c = (w/period)*(n^2-1) well, but w and n separately only weakly.
Thus different profiles (h, w, n) can fit equally well within noise.
TE: electric field along the lines. TM: magnetic field along the lines.
h: line height, w: line width, n: line index; all lengths are in nm.
Reflectances come from a Fourier modal solution of Maxwell's equations.
Fisher matrix F = J^T J / sigma^2, J = derivatives of the reflectances.
"""
import numpy as np
from scipy.optimize import brentq, least_squares
from scipy.stats import chi2

PERIOD, N_SUB, SIGMA = 100.0, 4.0, 1.0e-3
TRUTH = np.array([150.0, 50.0, 1.60])
WAVES = np.linspace(450.0, 900.0, 31)


def solve_grating(p, pol, waves=WAVES, period=PERIOD, top=8):
    """Return reflectance, transmittance and fundamental-mode permittivity."""
    h, w, n = p
    f = w / period
    m = np.arange(-top, top + 1)
    d = m[:, None] - m[None, :]
    eps = np.eye(len(m)) + (n**2 - 1) * f * np.sinc(f * d)
    inv_eps = np.eye(len(m)) + (1 / n**2 - 1) * f * np.sinc(f * d)
    # Even combinations of orders suffice at normal incidence.
    fold = np.zeros((len(m), top + 1))
    fold[top, 0] = 1.0
    for j in range(1, top + 1):
        fold[top + j, j] = fold[top - j, j] = np.sqrt(0.5)
    order = np.arange(top + 1)
    g2 = (waves / period)**2
    if pol == "TE":
        a = g2[:, None, None] * np.diag(order**2) - fold.T @ eps @ fold
        weight, eps_sub = np.eye(top + 1), 1.0
    else:
        weight = fold.T @ inv_eps @ fold
        b = fold.T @ (m[:, None] * np.linalg.inv(eps) * m[None, :]) @ fold
        a = np.linalg.inv(weight) @ (g2[:, None, None] * b - np.eye(top + 1))
        eps_sub = N_SUB**2
    q2, modes = np.linalg.eig(a)
    q = np.sqrt(q2.astype(complex))
    slopes = weight @ (modes * q[:, None, :])
    x = np.exp(-q * (2 * np.pi * h / waves)[:, None])[:, None, :]
    k2 = g2[:, None] * order**2
    y_in = 1j * np.sqrt(1 - k2 + 0j)
    y_sub = 1j * np.sqrt(N_SUB**2 - k2 + 0j) / eps_sub
    up, down = y_in[:, :, None] * modes, y_sub[:, :, None] * modes
    system = np.concatenate([
        np.concatenate([up - slopes, (up + slopes) * x], axis=2),
        np.concatenate([(down + slopes) * x, down - slopes], axis=2)], axis=1)
    rhs = np.zeros((len(waves), 2 * top + 2, 1), complex)
    rhs[:, 0, 0] = 2 * y_in[:, 0]
    c = np.linalg.solve(system, rhs)[:, :, 0]
    c1, c2, xx = c[:, :top + 1], c[:, top + 1:], x[:, 0, :]
    r = np.sum(modes[:, 0, :] * (c1 + xx * c2), axis=1) - 1
    t = np.sum(modes[:, 0, :] * (xx * c1 + c2), axis=1)
    return abs(r)**2, N_SUB / eps_sub * abs(t)**2, -q2.real.min(axis=1)


def film_reflectance(eps_film, h, waves=WAVES):
    """Reflectance of a homogeneous film on the substrate."""
    nf = np.sqrt(eps_film)
    r1, r2 = (1 - nf) / (1 + nf), (nf - N_SUB) / (nf + N_SUB)
    phase = np.exp(4j * np.pi * nf * h / waves)
    return abs((r1 + r2 * phase) / (1 + r1 * r2 * phase))**2


def exact_mode(pol, wave, period, f, n):
    """Mode permittivity from the periodic two-layer dispersion relation."""
    k0 = 2 * np.pi / wave

    def mismatch(e):
        b1, b2 = np.sqrt(n**2 - e + 0j), np.sqrt(1 - e + 0j)
        ratio = b1 / b2 if pol == "TE" else b1 / (n**2 * b2)
        u, v = k0 * b1 * f * period, k0 * b2 * (1 - f) * period
        return (np.cos(u) * np.cos(v) - 0.5 * (ratio + 1 / ratio)
                * np.sin(u) * np.sin(v) - 1).real
    return brentq(mismatch, 1 + 1e-8, n**2 - 1e-8, xtol=1e-14, rtol=1e-14)


def second_order(wave, period, f, n):
    """TE mode permittivity through second order in period/wavelength."""
    c = f * (n**2 - 1)
    return 1 + c + np.pi**2 / 3 * (period / wave)**2 * c**2 * (1 - f)**2


def model(p, pols):
    return np.concatenate([solve_grating(p, pol)[0] for pol in pols])


def jacobian(pols):
    columns = []
    for i, step in enumerate((0.05, 0.05, 0.0005)):
        s = np.zeros(3)
        s[i] = step
        columns.append((model(TRUTH + s, pols) - model(TRUTH - s, pols))
                       / (2 * step))
    return np.array(columns).T


def refit(n, pols, data):
    """Fit height and width while the index is held at n."""
    w0 = TRUTH[1] * (TRUTH[2]**2 - 1) / (n**2 - 1)
    fit = least_squares(
        lambda v: (model((v[0], v[1], n), pols) - data) / SIGMA,
        [TRUTH[0], w0], ftol=1e-12, xtol=1e-12, gtol=1e-12)
    return fit.x[0], fit.x[1], 2 * fit.cost


def rms(v):
    return np.sqrt(np.mean(v**2))


# Check the Maxwell solver.
h0, w0, n0 = TRUTH
f0 = w0 / PERIOD
for pol in ("TE", "TM"):
    R, T, _ = solve_grating(TRUTH, pol)
    assert np.max(abs(R + T - 1)) < 1e-8
    full = solve_grating((h0, PERIOD, n0), pol)[0]
    assert np.max(abs(full - film_reflectance(n0**2, h0))) < 1e-8
    mode = solve_grating(TRUTH, pol, np.array([600.0]))[2][0]
    assert abs(mode - exact_mode(pol, 600.0, PERIOD, f0, n0)) < 1e-4
    static = (1 + f0 * (n0**2 - 1) if pol == "TE"
              else 1 / (1 - f0 + f0 / n0**2))
    tiny = solve_grating((h0, f0, n0), pol, period=1.0)[0]
    # TM has a larger near-field correction at the two faces.
    limit = 1e-4 if pol == "TE" else 3e-3
    assert np.max(abs(tiny - film_reflectance(static, h0))) < limit
    fine = solve_grating(TRUTH, pol, top=20)[0]
    # TM fields are singular at line corners and converge more slowly.
    change = np.max(abs(fine - R))
    assert change < (2e-5 if pol == "TE" else 2e-3)
    print(f"{pol} largest basis-size change of reflectance: {change:.1e}")

# Check the perturbation formula and the order of its error.
# The fourth-order term vanishes by symmetry for a half-filled grating.
c0 = f0 * (n0**2 - 1)
print(f"TE permittivity at 600 nm: leading {1 + c0:.5f}, "
      f"second order {second_order(600.0, PERIOD, f0, n0):.5f}, "
      f"exact mode {exact_mode('TE', 600.0, PERIOD, f0, n0):.5f}")
for fill, low, high in ((0.3, 15, 17), (0.5, 60, 68)):
    errors = [abs(exact_mode("TE", 600.0, d, fill, n0)
                  - second_order(600.0, d, fill, n0)) for d in (50.0, 25.0)]
    ratio = errors[0] / errors[1]
    print(f"Error ratio, period 50 nm over 25 nm, filling {fill}: {ratio:.2f}")
    assert low < ratio < high
print(f"TM leading permittivity: {1 / (1 - f0 + f0 / n0**2):.5f}")

# Finite period lifts the width-index ambiguity in second order.
n_alt = 1.65
f_alt = c0 / (n_alt**2 - 1)
gaps = [rms(solve_grating((h0, f_alt * d, n_alt), "TE", period=d)[0]
            - solve_grating((h0, f0 * d, n0), "TE", period=d)[0])
        for d in (20.0, 10.0)]
print(f"Spectral-gap ratio, period 20 nm over 10 nm: {gaps[0] / gaps[1]:.3f}")
assert 3.6 < gaps[0] / gaps[1] < 4.4

# Compare profiles with wrong indices after fitting the other parameters.
print(f"Model: period {PERIOD:.0f} nm, substrate index {N_SUB:.2f}, "
      f"noise {SIGMA:.4f}, {len(WAVES)} wavelengths")
print(f"True profile: h {h0:.1f} nm, w {w0:.1f} nm, n {n0:.2f}")
te, tm = model(TRUTH, ["TE"]), model(TRUTH, ["TM"])
both = np.concatenate([te, tm])
profiles = {}
print("TE refits: n, h/nm, w/nm, TE rms gap, TE delta chi2, TM rms gap")
for n in (1.50, 1.55, 1.65, 1.70):
    h, w, excess = refit(n, ["TE"], te)
    profiles[n] = (h, w, n, excess)
    gap_te = rms(model((h, w, n), ["TE"]) - te)
    gap_tm = rms(model((h, w, n), ["TM"]) - tm)
    print(f"  {n:.2f} {h:8.3f} {w:8.3f} {gap_te:.2e} {excess:.4f} {gap_tm:.2e}")
alt = np.array(profiles[n_alt][:3])
joint = refit(n_alt, ["TE", "TM"], both)
print(f"TE+TM refit at n {n_alt:.2f}: h {joint[0]:.3f} nm, "
      f"w {joint[1]:.3f} nm, delta chi2 {joint[2]:.1f}")
assert profiles[n_alt][3] < 4 and joint[2] > 25

# Show what each compensating change contributes at the wrong index.
curve_w = f_alt * PERIOD
width_only = least_squares(
    lambda v: (model((h0, v[0], n_alt), ["TE"]) - te) / SIGMA, [curve_w],
    ftol=1e-12, xtol=1e-12, gtol=1e-12).x[0]
print(f"TE rms gap, index changed alone: "
      f"{rms(model((h0, w0, n_alt), ['TE']) - te):.2e}")
print(f"TE rms gap, w from constant c ({curve_w:.3f} nm): "
      f"{rms(model((h0, curve_w, n_alt), ['TE']) - te):.2e}")
print(f"TE rms gap, w refitted alone ({width_only:.3f} nm): "
      f"{rms(model((h0, width_only, n_alt), ['TE']) - te):.2e}")
print(f"TE rms gap, h and w refitted: {rms(model(alt, ['TE']) - te):.2e}")

print("Reflectances: wavelength/nm, TE true, TE alt, TM true, TM alt")
te_alt, tm_alt = model(alt, ["TE"]), model(alt, ["TM"])
for i in (0, 10, 20, 30):
    print(f"  {WAVES[i]:.0f} {te[i]:.5f} {te_alt[i]:.5f} "
          f"{tm[i]:.5f} {tm_alt[i]:.5f}")

# Test the Schur-complement prediction by nonlinear refits.
J_te, J_both = jacobian(["TE"]), jacobian(["TE", "TM"])
F_te, F_both = J_te.T @ J_te / SIGMA**2, J_both.T @ J_both / SIGMA**2
C_te, C_both = np.linalg.inv(F_te), np.linalg.inv(F_both)
dn = 0.005
for pols, data, C in ((["TE"], te, C_te), (["TE", "TM"], both, C_both)):
    h, w, excess = refit(n0 + dn, pols, data)
    predicted = dn**2 / C[2, 2]
    print(f"{'+'.join(pols)} delta chi2 for dn {dn:.3f}: "
          f"refit {excess:.3e}, Fisher {predicted:.3e}")
    assert abs(excess / predicted - 1) < 0.10
slope = C_te[:2, 2] / C_te[2, 2]
print(f"TE weak direction: dh/dn {slope[0]:.3f} nm, dw/dn {slope[1]:.3f} nm")
print(f"Constant-c slope dw/dn: {-2 * n0 * w0 / (n0**2 - 1):.3f} nm")

# Print local linear errors for several measurement strategies.
prior = 0.005
C_prior = np.linalg.inv(F_te + np.diag([0, 0, 1 / prior**2]))
C_known = np.linalg.inv(F_te[:2, :2])
print("Formal standard errors: h/nm, w/nm, n")
for label, C in (("TE alone", C_te), ("TE + index prior", C_prior),
                 ("TE + TM", C_both)):
    s = np.sqrt(np.diag(C))
    print(f"  {label}: {s[0]:.4f}, {s[1]:.4f}, {s[2]:.5f}")
s = np.sqrt(np.diag(C_known))
print(f"  TE, index known: {s[0]:.4f}, {s[1]:.4f}, fixed")
print(f"Index prior standard deviation: {prior:.3f}")
print(f"TE width error with h and n both known: {F_te[1, 1]**-0.5:.4f} nm")
corr = C_te[1, 2] / np.sqrt(C_te[1, 1] * C_te[2, 2])
print(f"TE width-index correlation: {corr:.6f}")

# One noisy spectrum is fitted with a right and with a wrong index.
rng = np.random.default_rng(2718)
noisy = te + SIGMA * rng.standard_normal(len(te))
dof = len(te) - 2
for n in (n0, n_alt):
    h, w, value = refit(n, ["TE"], noisy)
    print(f"Noisy TE fit at n {n:.2f}: h {h:.3f} nm, w {w:.3f} nm, "
          f"chi2 {value:.3f}, degrees of freedom {dof}")
    assert value < chi2.ppf(0.999, dof)

# Repeated nonlinear fits test the covariance for TE plus TM.
gain = np.linalg.pinv(J_both)
fits = []
for _ in range(200):
    data = both + SIGMA * rng.standard_normal(len(both))
    p = TRUTH + gain @ (data - both)
    for _ in range(2):
        step = gain @ (data - model(p, ["TE", "TM"]))
        p = p + step
    assert np.all(abs(step) < 0.05 * np.sqrt(np.diag(C_both)))
    fits.append(p)
scatter = np.std(fits, axis=0, ddof=1)
print(f"TE+TM scatter of {len(fits)} noisy fits: h {scatter[0]:.4f} nm, "
      f"w {scatter[1]:.4f} nm, n {scatter[2]:.5f}")
assert np.all(abs(scatter / np.sqrt(np.diag(C_both)) - 1) < 0.20)
print("PASS")
```

Printed output:

```
TE largest basis-size change of reflectance: 5.4e-07
TM largest basis-size change of reflectance: 2.4e-05
TE permittivity at 600 nm: leading 1.78000, second order 1.79390, exact mode 1.79389
Error ratio, period 50 nm over 25 nm, filling 0.3: 15.95
Error ratio, period 50 nm over 25 nm, filling 0.5: 64.00
TM leading permittivity: 1.43820
Spectral-gap ratio, period 20 nm over 10 nm: 3.955
Model: period 100 nm, substrate index 4.00, noise 0.0010, 31 wavelengths
True profile: h 150.0 nm, w 50.0 nm, n 1.60
TE refits: n, h/nm, w/nm, TE rms gap, TE delta chi2, TM rms gap
  1.50  149.987   62.694 1.48e-04 0.6818 1.79e-02
  1.55  149.994   55.743 7.28e-05 0.1642 8.58e-03
  1.65  150.005   45.186 6.88e-05 0.1469 7.86e-03
  1.70  150.008   41.101 1.33e-04 0.5493 1.51e-02
TE+TM refit at n 1.65: h 149.674 nm, w 46.982 nm, delta chi2 730.4
TE rms gap, index changed alone: 1.01e-02
TE rms gap, w from constant c (45.283 nm): 2.24e-04
TE rms gap, w refitted alone (45.187 nm): 6.95e-05
TE rms gap, h and w refitted: 6.88e-05
Reflectances: wavelength/nm, TE true, TE alt, TM true, TM alt
  450 0.34213 0.34226 0.32051 0.31958
  600 0.21284 0.21279 0.23817 0.24434
  750 0.14926 0.14923 0.21912 0.22908
  900 0.15463 0.15473 0.23295 0.24281
TE delta chi2 for dn 0.005: refit 1.551e-03, Fisher 1.560e-03
TE+TM delta chi2 for dn 0.005: refit 7.555e+00, Fisher 7.583e+00
TE weak direction: dh/dn 0.110 nm, dw/dn -104.784 nm
Constant-c slope dw/dn: -102.564 nm
Formal standard errors: h/nm, w/nm, n
  TE alone: 0.0882, 13.2671, 0.12661
  TE + index prior: 0.0871, 0.5314, 0.00500
  TE + TM: 0.0751, 0.1299, 0.00182
  TE, index known: 0.0871, 0.0911, fixed
Index prior standard deviation: 0.005
TE width error with h and n both known: 0.0896 nm
TE width-index correlation: -0.999976
Noisy TE fit at n 1.60: h 149.949 nm, w 49.876 nm, chi2 31.289, degrees of freedom 29
Noisy TE fit at n 1.65: h 149.954 nm, w 45.075 nm, chi2 31.667, degrees of freedom 29
TE+TM scatter of 200 noisy fits: h 0.0780 nm, w 0.1323 nm, n 0.00182
PASS
```
